# Pinch-off of a low-barrier patch in a Schottky contact

## 1. Scaling fixes the form of the criterion

A metal covers an n-type semiconductor. The barrier at the interface is the same everywhere except on a disc of radius $R$, where it is lower by $\Delta$. Electrons leaving the semiconductor might be expected to use the disc as an easy exit. Whether they can depends on the potential in front of it.

Two slopes compete at the centre of the disc. Away from the disc the band edge falls from the metal into the semiconductor by the band bending $V_b$ over the depletion width $W$, so its surface slope is $-C_1V_b/W$, with $C_1$ a pure number. The disc adds a potential that obeys Laplace's equation. This potential is linear in $\Delta$, and in a half-space its only length is $R$. Its slope at the centre is therefore $+C_2\Delta/R$. The band edge rises in front of the disc when

$$\frac{\Delta}{R}>\frac{C_1}{C_2}\,\frac{V_b}{W}. \tag{1}$$

It remains to find $C_1/C_2$, which will be 2, and to establish what a rising band edge implies for the electrons.

## 2. Model and definition

The semiconductor fills $z>0$ and the metal surface is $z=0$; $\rho$ is the distance from the disc axis. Let $V$ be the energy of the conduction-band edge divided by the elementary charge $q$, measured from its value in the neutral bulk. $V$, $V_b$ and $\Delta$ are then in volts, numerically equal to energies in eV.

The donor density $N$ is uniform, and the depletion layer contains no electrons. The interface barriers are prescribed, the disc edge is sharp, the disc is isolated, and $0<\Delta<V_b$. Image force and tunnelling are left out until Section 8.

The electrostatic potential is $-V$, because electrons carry charge $-q$. Poisson's equation with charge density $+qN$ and permittivity $\varepsilon$ therefore reads

$$\nabla^2V=\frac{qN}{\varepsilon}. \tag{2}$$

The disc is called pinched off when the highest point of $V$ on its axis lies inside the semiconductor and not at the metal.

## 3. The potential on the axis

**Uniform contact.** Without the disc, $V''=qN/\varepsilon$. At the depletion edge $z=W$ both $V$ and the field vanish. Two integrations from that edge give $V=(qN/2\varepsilon)(W-z)^2$. Setting $V(0)=V_b$ yields

$$V_u(z)=V_b\left(1-\frac zW\right)^2,\qquad W^2=\frac{2\varepsilon V_b}{qN}. \tag{3}$$

The slope at the metal is $-F$, with

$$F=\frac{2V_b}{W}. \tag{4}$$

Hence $C_1=2$. The factor arises because the field falls linearly to zero, so its surface value is twice its mean $V_b/W$.

**Disc.** The donor charge is already accounted for by $V_u$. The disc adds a harmonic function equal to $-\Delta$ on the disc and zero on the rest of the plane. Write it as $-\Delta\,\omega$, with

$$\omega(\mathbf r)=\frac{z}{2\pi}\int_{\rm disc}\frac{dA'}{|\mathbf r-\mathbf r'|^3}. \tag{5}$$

This is the required function for three reasons. The integrand $z/|\mathbf r-\mathbf r'|^3=-\partial_z(1/|\mathbf r-\mathbf r'|)$ is harmonic for $z>0$. Its integral over the whole plane is $2\pi z\int_0^\infty r\,dr/(z^2+r^2)^{3/2}=2\pi$, so the kernel has unit weight. As $z\to0$ that weight gathers at the point below $\mathbf r$, which gives $\omega=1$ on the disc and $\omega=0$ outside.

On the axis the integral is elementary:

$$\omega(0,z)=z\int_0^R\frac{r\,dr}{(z^2+r^2)^{3/2}}
=z\left[\frac1z-\frac1{\sqrt{z^2+R^2}}\right]
=1-\frac{z}{\sqrt{z^2+R^2}}. \tag{6}$$

The band edge on the axis is therefore

$$V(z)=V_b\left(1-\frac zW\right)^2-\Delta\left[1-\frac{z}{\sqrt{z^2+R^2}}\right]. \tag{7}$$

The half-space solution leaves a small non-zero potential at $z=W$. Section 6 finds the error this causes.

## 4. The criterion and its converse

Since $\dfrac{d}{dz}\dfrac{z}{\sqrt{z^2+R^2}}=\dfrac{R^2}{(z^2+R^2)^{3/2}}$, equation (7) gives

$$V'(z)=-\frac{2V_b}{W}\left(1-\frac zW\right)+\frac{\Delta R^2}{(z^2+R^2)^{3/2}},
\qquad V'(0)=\frac\Delta R-\frac{2V_b}{W}. \tag{8}$$

So $C_2=1$. Suppose that

$$\boxed{\frac{\Delta}{R}>\frac{2V_b}{W}} \tag{9}$$

Then $V$ rises on leaving the metal, and some interior point is higher than $V(0)$. The highest point is not at $z=W$ either, because $V(W)<0$ by (7) while $V(0)=V_b-\Delta>0$. It lies strictly inside, and the disc is pinched off.

**Is the condition also necessary?** Subtract $V(0)=V_b-\Delta$ from (7):

$$V(z)-V(0)=-\frac{2V_b}{W}\,z\left(1-\frac{z}{2W}\right)+\frac{\Delta z}{\sqrt{z^2+R^2}}. \tag{10}$$

Dividing by $z$ and multiplying by $\sqrt{z^2+R^2}/R$ shows that this is positive when

$$\frac\Delta R>\frac{2V_b}{W}\,h(x),\qquad h(x)=\left(1-\frac{sx}{2}\right)\sqrt{1+x^2},\quad x=\frac zR,\quad s=\frac RW. \tag{11}$$

Pinch-off needs this at some depth, so the threshold is set by the minimum $g$ of $h$ on $0<x\le1/s$. Differentiation gives

$$h'(x)=\frac{-\tfrac s2(1+x^2)+x\left(1-\tfrac{sx}{2}\right)}{\sqrt{1+x^2}}
=\frac{x-\tfrac s2-sx^2}{\sqrt{1+x^2}}. \tag{12}$$

The numerator is negative at $x=0$ and changes sign first at

$$x_-=\frac{1-\sqrt{1-2s^2}}{2s}, \tag{13}$$

which is a minimum; the second root is a maximum. The far end gives $h(1/s)=\frac12\sqrt{1+1/s^2}$, which exceeds 1 for $s\le\frac12$, whereas $h(x_-)<h(0)=1$. Thus $g=h(x_-)$ for $R\le W/2$. For small $s$, $x_-\approx s/2$ and

$$g\approx\left(1-\frac{s^2}{4}\right)\left(1+\frac{s^2}{8}\right)\approx1-\frac{R^2}{8W^2}. \tag{14}$$

Condition (9) is thus sufficient, and it is necessary up to the small relative correction in (14). In the narrow window between the two thresholds, $V$ first dips and then climbs above its interface value. This happens because the uniform field weakens linearly with depth, while the field of the disc at first weakens only quadratically. A numerical search on profile (7) for $R/W=0.1$, 0.3 and 0.5 reproduced $h(x_-)$ to within $10^{-5}$.

## 5. Why the electrons are blocked

A maximum on one line would not matter if electrons could go round it. Three results exclude this.

**The centre is the last point to be pinched.** Take a point of the disc at distance $kR$ from its centre. Near the surface, $1-\omega$ is the contribution of the plane outside the disc. In polar coordinates about the chosen point, with $d(\theta)$ the distance to the rim, the slope due to the disc is

$$\frac{\Delta}{2\pi}\int_0^{2\pi}d\theta\int_{d(\theta)}^\infty\frac{l\,dl}{l^3}
=\frac{\Delta}{2\pi}\int_0^{2\pi}\frac{d\theta}{d(\theta)}. \tag{15}$$

Geometry gives $d=R\left(\sqrt{1-k^2\sin^2\theta}-k\cos\theta\right)$. Multiplying numerator and denominator of $1/d$ by the conjugate sum produces the denominator $R(1-k^2)$. The cosine in the numerator averages to zero, so that

$$\text{slope}=\frac\Delta R\;\frac{1}{1-k^2}\;\frac1{2\pi}\int_0^{2\pi}\sqrt{1-k^2\sin^2\theta}\;d\theta\;\ge\;\frac\Delta R. \tag{16}$$

The inequality holds because the square root is at least $1-k^2$. When (9) holds, the band edge rises in front of every point of the disc. The divergence at the rim, $k\to1$, comes from the assumed sharp step.

**The axial maximum is a saddle.** On the axis of a rotationally symmetric potential, $\nabla^2V=V_{zz}+2V_{\rho\rho}$. Equation (2) then gives

$$V_{\rho\rho}=\frac12\left(\frac{qN}{\varepsilon}-V_{zz}\right)>0, \tag{17}$$

since $V_{zz}\le0$ at a maximum. The potential rises sideways.

**The saddle is the lowest pass.** Let $z_s$ be its depth. At fixed $z_s$ the kernel in (5) is a decreasing function $K$ of lateral distance. Moving the observation point outward by $\rho$ is equivalent to shifting the disc, which changes the integral only at its rim:

$$\frac{d\omega}{d\rho}=\frac{R}{2\pi}\int_0^{2\pi}K\!\left(\sqrt{\rho^2+R^2+2\rho R\cos\alpha}\right)\cos\alpha\,d\alpha<0. \tag{18}$$

The sign follows by pairing $\alpha$ with $\pi-\alpha$: the rim element with positive cosine is farther away and has the smaller $K$. The lowering $\Delta\omega$ is thus greatest on the axis. Every path from the disc to the bulk crosses the plane $z=z_s$, so it must climb at least to $V(0,z_s)$. The axis itself climbs no higher.

## 6. Height of the saddle, and the depletion edge

Pinch-off raises the barrier; it does not remove the current. The amount follows in closed form when $z_s\ll W$, so that the uniform field may be taken as constant. Define $\gamma=\Delta/(RF)$, the ratio of the two sides of (9). Setting $V'=0$ in (8) without the term $z/W$ gives $(1+x^2)^{3/2}=\gamma$, hence $x_s^2=\gamma^{2/3}-1$. The rise above the interface value is

$$\delta V=\Delta\left[\frac{x_s}{\sqrt{1+x_s^2}}-\frac{x_s}{\gamma}\right]
=\frac{\Delta x_s}{\gamma}\left(\gamma^{2/3}-1\right)
=\Delta\left(1-\gamma^{-2/3}\right)^{3/2}. \tag{19}$$

Slightly above threshold, but with $\gamma-1$ still much larger than $R^2/W^2$ so that the term $z/W$ stays negligible, this is $\Delta\left[\tfrac23(\gamma-1)\right]^{3/2}$: at the centre pinch-off sets in gently. The neglected term is of relative size $R/(2Wx_s)$ and fades slowly: for a small disc it is still about 20 % at $\gamma-1=10R^2/W^2$. The outer parts of a disc that barely satisfies (9) are blocked more strongly, because by (16) the slope due to the disc is larger there. In the opposite limit $\gamma\gg1$, expansion gives $\delta V\approx\Delta-\tfrac32(\Delta R^2F^2)^{1/3}$. A very small disc therefore lowers the surrounding barrier by only $\tfrac32(\Delta R^2F^2)^{1/3}$, an amount that grows with the field.

**The depletion edge.** The disc moves the edge to $W+\eta$. Since $V_u(W+\eta)$ is of order $\eta^2$, the condition $V=0$ there requires the disc potential to vanish at $z=W$ to first order. Decompose that potential into Bessel waves $J_0(k\rho)$, where $k$ is now a wavenumber. The disc has weight $-\Delta R\,J_1(kR)$, and the decay $e^{-kz}$ is replaced by $\sinh k(W-z)/\sinh kW$. The surface slope of each wave changes from $-k$ to $-k\coth kW$. With $\coth kW-1=2/(e^{2kW}-1)$ and $J_1(kR)\approx kR/2$, the slope at the centre increases by

$$\Delta R^2\int_0^\infty\frac{k^2\,dk}{e^{2kW}-1}=\frac{2\zeta(3)}{(2W)^3}\,\Delta R^2
=\frac\Delta R\;\frac{\zeta(3)}{4}\,\frac{R^3}{W^3}. \tag{20}$$

This slightly favours pinch-off. For $R$ comparable with $W$ or larger the expansion fails; a disc much wider than $W$ has a depletion layer of its own.

**Neighbours.** A second equal disc at lateral distance $L\gg R$ contributes $\omega\approx zR^2/(2L^3)$ near the surface. It reduces the slope by $\Delta R^2/(2L^3)$, a fraction $R^3/(2L^3)$ of $\Delta/R$. Crowded patches are harder to pinch off.

## 7. A contact on n-type CdTe

Take rough typical values for CdTe at 300 K: barrier 0.8 eV, relative permittivity 10 and electron mass 0.1 of the free mass. The doping is chosen as $10^{16}$ cm$^{-3}$ and the deficit as 0.3 eV. The conduction-band density of states is $7.94\times10^{17}$ cm$^{-3}$, so the bulk band edge lies

$$0.02585\ \text{eV}\times\ln(79.4)=0.113\ \text{eV}$$

above the Fermi level. The band bending is $0.8-0.113=0.687$ eV, and (3) gives $W=275.5$ nm. Then

$$F=\frac{2\times0.687\ \text{V}}{275.5\ \text{nm}}=0.0499\ \text{MV/cm},\qquad
R_c=\frac{\Delta}{F}=60.2\ \text{nm}.$$

| Disc radius | $\Delta/R$ (MV/cm) | Result at zero bias |
|---|---|---|
| 30 nm | 0.100 | pinched off |
| 80 nm | 0.0375 | open at the centre |

The threshold factors $g$ are 0.9985 and 0.989, too close to 1 to alter either verdict. Both verdicts refer to the disc axis: by (16) the band edge still rises in front of the outer part of the 80 nm disc, about 70 % of its area, so much of this disc is partly blocked.

For the 30 nm disc, (7) puts the saddle 25 nm from the metal and 73 meV above the interface value. The barrier is thus 0.573 eV instead of 0.5 eV, which reduces the Boltzmann factor to 0.059 of its value without pinch-off. If electrons cross without scattering, the current falls by about another factor of two, because the band edge also rises sideways from the saddle and the pass is narrower than the disc. For a mobility of 500 to 1000 cm$^2$/Vs the mean free path is only 10 to 20 nm, comparable with the width of the saddle. Diffusion then limits the current as well, and a rough estimate raises the factor to three or four. Formula (19), with $\gamma=60.2/30=2.01$, gives 68 meV. The missing part is mainly the weakening of the uniform field with depth. At the saddle depth $Rx_s=23$ nm that belongs to (19), this adds $V_b(Rx_s/W)^2\approx5$ meV. The pinched disc remains a weak spot: its saddle is 0.227 eV below the surrounding barrier.

**Bias.** From (3) and (4), $F^2=4V_b^2/W^2=2qNV_b/\varepsilon$. Reverse bias increases $V_b$ and therefore $F$. With $\Delta$ held fixed, criterion (9) ceases to hold when the bending reaches

$$V_{\rm open}=\frac{\varepsilon\Delta^2}{2qNR^2}=V_b\left(\frac{R_c}{R}\right)^2, \tag{21}$$

where the last form uses the zero-bias $V_b$ and $R_c$. For the 30 nm disc this is 2.76 eV, a reverse bias of $2.76-0.69\approx2.1$ V. In this model, reverse current through such patches grows faster with bias than through a uniform contact without image force, whose barrier is fixed.

**Test against the full Poisson equation.** The cylindrical problem was also solved numerically with mobile electrons of density $Ne^{-V/V_T}$, where $V_T=k_BT/q$, and without formula (7). The 30 nm disc had a saddle rise of about 75.5 meV, uncertain by 0.1 meV from the discretisation, against 73.1 meV from (7); the 80 nm disc had no interior maximum. At bendings of 0.8 and 1.2 times $V_{\rm open}$, the rise of the 30 nm disc was 7 meV and zero. These runs bracket the opening but do not locate it more finely.

The difference of about 2.4 meV has a simple origin. With electrons present, $V''=(qN/\varepsilon)(1-e^{-V/V_T})$ for the uniform contact. Multiplying by $2V'$ and integrating from the bulk gives, for $V_b\gg V_T$,

$$F_{\rm el}^2=\frac{2qN}{\varepsilon}(V_b-V_T). \tag{22}$$

The surface field is 1.9 % lower than $F$. Over the 25 nm to the saddle this amounts to 2.4 mV.

## 8. What the model leaves out

**Discrete dopants.** A hemisphere that holds one donor on average has a radius $a=36$ nm, larger than the 30 nm disc and deeper than its saddle. A donor at distance $r$ and depth $z$, together with its image, produces a surface field $qz/(2\pi\varepsilon r^3)$. Summing the squares over random donors beyond $a$ gives

$$F_{\rm rms}^2=\left(\frac{q}{2\pi\varepsilon}\right)^2\frac{2\pi N}{3a}
=\left(\frac{q}{2\pi\varepsilon a^2}\right)^2, \tag{23}$$

because $2\pi Na^3/3=1$. The result is 0.0022 MV/cm, or 4.4 % of $F$, which would shift $R_c$ by about 3 nm. A donor closer than $a$ can have a larger effect. With all donors of the depletion layer placed at random, about two thirds of the cases give $R_c$ between 57 and 66 nm, and the potential at the saddle depth scatters by about 8 meV. The critical radius therefore describes an average patch, not each individual one.

**Image force.** The added potential $-q/(16\pi\varepsilon z)$ lowers the saddle of the 30 nm disc by 1.4 meV and the barrier of the 80 nm disc by 13 meV. It gives even an open or uniform contact an interior maximum, which is why pinch-off is defined here by the electrostatic band edge alone.

**Quantum effects.** A semiclassical estimate of tunnelling along the axis multiplies the flux over the 30 nm disc's saddle by 1.009. Sideways confinement acts in the opposite direction. Its quantum energy is $\hbar\omega_\rho=9.2$ meV, and the ratio of quantum to classical partition functions for two transverse oscillators is $(y/\sinh y)^2=0.99$, with $y=\hbar\omega_\rho/2k_BT$. Both effects are negligible at this saddle. The estimate does not cover a sharp barrier top at the metal, as in an open or uniform contact, where tunnelling just below the top matters more: a simple WKB estimate without image force makes it comparable with the flux over the top already at $10^{16}$ cm$^{-3}$. Comparisons of currents between the saddle and such contacts are uncertain by a factor of this size.

**Degeneracy and breakdown.** The doping is 1.3 % of the density of states, so Boltzmann statistics suffice. A rough gap-scaling estimate puts avalanche breakdown near 100 V, far above the opening bias. It applies to a uniform junction and does not cover a high field at the patch rim.

**Real contacts.** The barrier, permittivity and mass are rough values for CdTe; the deficit and radii are illustrative choices, not measurements. Real patches may be irregular, graded and crowded. Two equal discs with centres 100 nm apart, each of radius 30 nm, reduce each other's central slope by between 1 and 2 %. Interface states may also make $\Delta$ depend on bias; at fixed $F$, a 10 % change in $\Delta$ moves $R_c$ by 10 %. At fixed $\Delta$ and $V_b$, $R_c$ varies as $N^{-1/2}$, so a doping of $10^{18}$ cm$^{-3}$ would reduce it to about 6 nm. At that doping, however, tunnelling through the barrier carries most of the current, and (9) no longer decides the conduction. This applies all the more to the heavily doped source and drain contacts of transistors. As a design estimate, $R_c=\Delta W/(2V_b)$ is limited to isolated patches well below $W$ in size, on moderately doped material where electrons pass over the barrier. The numerical output lists the input values and the main results.

## Numbers as computed

```
Barrier outside patch (rough): 0.8 eV
Patch barrier deficit (chosen): 0.3 eV
Relative permittivity (rough): 10
Electron mass / free mass (rough): 0.1
Band gap (rough): 1.5 eV
Doping (chosen): 1e+16 cm^-3
Temperature: 300 K
Thermal energy: 0.02585 eV
Conduction-band density of states: 7.935e+17 cm^-3
Bulk band edge above Fermi level: 0.1131 eV
Band bending: 0.6869 eV
Depletion width: 275.5 nm
Surface field 2*bending/width: 0.04986 MV/cm
Critical patch radius: 60.17 nm
Small patch radius: 30 nm
Small patch: deficit/radius: 0.1 MV/cm
Large patch radius: 80 nm
Large patch: deficit/radius: 0.0375 MV/cm
Exact threshold factor, small: 0.998513
Exact threshold factor, large: 0.989167
Small patch: interface barrier: 0.5 eV
Small patch: saddle depth: 25 nm
Small patch: saddle rise: 73.06 meV
Small patch: saddle barrier: 0.5731 eV
Boltzmann factor of saddle rise: 0.05924
Small patch: Poisson saddle rise: 75.44 meV
Large patch: Poisson interior rise: 0 meV
Band bending that opens small patch: 2.763 eV
Reverse bias that opens small patch: 2.076 V
Poisson rise at 0.8 opening bending: 6.993 meV
Poisson rise at 1.2 opening bending: 0 meV
Depletion-edge slope change, small: 0.03864 %
Depletion-edge slope change, large: 0.7159 %
Field loss from mobile electrons: 1.9 %
Image lowering, small patch: 1.432 meV
Image lowering, large patch: 13.12 meV
Axial tunnelling flux factor: 1.009
Axial quantum energy at saddle: 12.49 meV
Radial quantum energy at saddle: 9.217 meV
Transverse confinement flux factor: 0.9895
Radius holding one dopant: 36.28 nm
Random-dopant rms field: 0.002188 MV/cm
Random-dopant field / surface field: 4.389 %
Doping / density of states: 0.0126
Rough avalanche breakdown voltage: 96 V
```
